# Critical donor density of silicon from Mott's criterion: verification in Python

```python
# Result under test: Mott's estimate n_c = (0.26/a)^3 for donors in silicon.
# a: donor radius; n_c: critical donor density; eps: host permittivity.
# A one-valley screening model gives n*a^3 = pi/192, close to 0.26^3.
# k_s: screening wave number; s = k_s*a; g: number of equivalent valleys.
# Scaled model: lengths in a, energies in e^2/(eps*a), with hbar = mass = 1.
# Silicon numbers: lengths in nm, energies in eV, masses in electron masses.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, k as k_B, e as q_e
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import expit, gamma

bohr = physical_constants['Bohr radius'][0] * 1e9
hartree = physical_constants['Hartree energy in eV'][0]
hbar2_me = hartree * bohr**2       # eV nm^2
coulomb = hartree * bohr           # eV nm
per_cm3 = 1e21                    # cm^-3 in one nm^-3

# Inputs: given criterion and radius; rough typical silicon parameters
mott = 0.26
radius = 1.7
eps = 11.7
m_long, m_trans = 0.92, 0.19
valleys = 6
binding = 0.045
temperature = 300.0
kT = k_B * temperature / q_e


def mott_density(a):
    return (mott / a)**3


n_c = mott_density(radius)
spacing = n_c**(-1 / 3)
# Unit check: number of donors on a cubic lattice filling a 1 cm cube
donors_per_edge = 0.01 / (spacing * 1e-9)
assert abs(donors_per_edge**3 / (n_c * per_cm3) - 1) < 1e-10
assert abs(n_c * per_cm3 / 3.6e18 - 1) < 0.02

# Screened Poisson equation away from the donor
r_sym, k_sym = sp.symbols('r k', positive=True)
phi = sp.exp(-k_sym * r_sym) / r_sym
laplacian = sp.diff(r_sym**2 * sp.diff(phi, r_sym), r_sym) / r_sym**2
assert sp.simplify(laplacian - k_sym**2 * phi) == 0
assert sp.limit(-r_sym**2 * sp.diff(phi, r_sym), r_sym, 0) == 1


def electron_density(mu, thermal, mass=1.0, g=1, hbar2=1.0):
    """Density from occupied plane waves, including two spin states."""
    k_max = np.sqrt(2 * mass * (max(mu, 0) + 45 * thermal) / hbar2)
    k = np.linspace(0, k_max, 20001)
    energy = hbar2 * k**2 / (2 * mass)
    return g / np.pi**2 * simpson(k**2 * expit((mu - energy) / thermal), x=k)


def numerical_screening(mu, g=1):
    thermal, step = 0.01 * mu, 0.001 * mu
    slope = (electron_density(mu + step, thermal, g=g)
             - electron_density(mu - step, thermal, g=g)) / (2 * step)
    return np.sqrt(4 * np.pi * slope)


for g_test in (1, 6):
    mu_test = 0.3
    kf_test = np.sqrt(2 * mu_test)
    formula = np.sqrt(4 * g_test * kf_test / np.pi)
    assert abs(numerical_screening(mu_test, g_test) / formula - 1) < 1e-3


# Trial state exp(-beta*r), energies obtained by quadrature
def trial_energy(beta, s):
    norm = quad(lambda r: r**2 * np.exp(-2 * beta * r), 0, np.inf)[0]
    kinetic = 0.5 * quad(lambda r: (1 - beta * r)**2
                         * np.exp(-2 * beta * r), 0, np.inf)[0]
    potential = -quad(lambda r: r * np.exp(-(2 * beta + s) * r),
                      0, np.inf)[0]
    return (kinetic + potential) / norm


for beta, s in ((0.4, 0.7), (0.8, 1.3)):
    formula = beta**2 / 2 - 4 * beta**3 / (2 * beta + s)**2
    assert abs(trial_energy(beta, s) - formula) < 1e-7


def best_scaled_energy(s):
    return minimize_scalar(lambda b: trial_energy(b, s) / b**2,
                           bounds=(0.05, 2), method='bounded').fun


mu_c = brentq(lambda mu: best_scaled_energy(numerical_screening(mu)),
              0.1, 1.0, xtol=1e-8)
n_model = electron_density(mu_c, 0.01 * mu_c)
x_trial = (np.pi / 192)**(1 / 3)
# Finite temperature of the numerical gas sets this tolerance
assert abs(n_model / (np.pi / 192) - 1) < 2e-3


# Binding threshold of exp(-s*r)/r from the zero-energy radial equation
def final_slope(s):
    start = 1e-6
    solution = solve_ivp(
        lambda r, y: [y[1], -2 * np.exp(-s * r) / r * y[0]],
        (start, 40), [start - start**2, 1 - 2 * start],
        rtol=1e-9, atol=1e-11)
    return solution.y[1, -1]


s_threshold = brentq(final_slope, 1.0, 1.5, xtol=1e-7)


def box_ground_state(s):
    h = 0.01
    r = h * np.arange(1, 8000)
    values, vectors = eigh_tridiagonal(
        1 / h**2 - np.exp(-s * r) / r,
        np.full(r.size - 1, -0.5 / h**2), select='i', select_range=(0, 0))
    return r, values[0], np.abs(vectors[:, 0])


r_box, e_one, u_one = box_ground_state(1.0)
assert e_one < 0 and box_ground_state(1.1)[1] < 0
assert box_ground_state(1.3)[1] > 0
assert 1.1 < s_threshold < 1.3
# Exponential tail of a bound state: decay rate sqrt(-2*E)
i, j = np.searchsorted(r_box, [20, 30])
decay = np.log(u_one[i] / u_one[j]) / (r_box[j] - r_box[i])
assert abs(decay / np.sqrt(-2 * e_one) - 1) < 0.01
x_threshold = x_trial * s_threshold**2
s_at_mott = np.sqrt(mott / x_trial)


# Anisotropic effective-mass donor: transverse and longitudinal radii
def ellipsoid_energy(a, b):
    kinetic = hbar2_me / 6 * (2 / (m_trans * a**2) + 1 / (m_long * b**2))
    inverse_r = np.arcsin(np.sqrt(1 - (b / a)**2)) / np.sqrt(a**2 - b**2)
    return kinetic - coulomb / eps * inverse_r


def ellipsoid_objective(p):
    a, ratio = p
    if a <= 0 or not 0.05 < ratio < 0.999:
        return 1e3
    return ellipsoid_energy(a, ratio * a)


fit = minimize(ellipsoid_objective, [2.4, 0.6], method='Nelder-Mead',
               options={'xatol': 1e-7, 'fatol': 1e-11})
assert fit.success
a_perp, b_par = fit.x[0], fit.x[0] * fit.x[1]
nodes, weights = np.polynomial.legendre.leggauss(60)
c = ((nodes + 1) / 2)[:, None]
weights = weights / 2
r = np.linspace(0, 40, 8001)[None, :]
shape = np.sqrt((1 - c**2) / a_perp**2 + c**2 / b_par**2)
prob = np.exp(-2 * r * shape)
grad = ((1 - c**2) / (a_perp**4 * m_trans)
        + c**2 / (b_par**4 * m_long)) / shape**2
norm = weights @ simpson(r**2 * prob, x=r[0], axis=1)
kin = hbar2_me / 2 * (weights @ simpson(r**2 * prob * grad,
                                        x=r[0], axis=1)) / norm
pot = -coulomb / eps * (weights @ simpson(r * prob, x=r[0], axis=1)) / norm
assert abs((kin + pot) / fit.fun - 1) < 1e-5
mean_radius = (a_perp**2 * b_par)**(1 / 3)
m_equiv = -fit.fun * 2 * eps**2 / hartree
tail_length = np.sqrt(hbar2_me / (2 * m_equiv * binding))

# Fermi energy and screening with six anisotropic silicon valleys
m_dos = (m_long * m_trans**2)**(1 / 3)
k_fermi = (3 * np.pi**2 * n_c / valleys)**(1 / 3)
e_fermi = hbar2_me * k_fermi**2 / (2 * m_dos)
cells = 150
edge = 1.05 * np.sqrt(2 * m_long * e_fermi / hbar2_me)
k2 = ((np.arange(cells) + 0.5) * edge / cells)**2
energy = hbar2_me / 2 * (k2[:, None, None] / m_trans
                         + k2[None, :, None] / m_trans
                         + k2[None, None, :] / m_long)
k_volume = 8 * np.count_nonzero(energy < e_fermi) * (edge / cells)**3
n_counted = 2 * valleys * k_volume / (2 * np.pi)**3
# Counting cells on a curved boundary has a small discretization error
assert abs(n_counted / n_c - 1) < 0.01
k_s_six = np.sqrt(4 * np.pi * coulomb / eps * 1.5 * n_c / e_fermi)
s_six = k_s_six * radius
n_six = n_c / s_six**6

# Random donor positions: mean nearest-neighbour distance
neighbour_factor = gamma(4 / 3) * (4 * np.pi / 3)**(-1 / 3)
rng = np.random.default_rng(12)
count = 20000
box = count**(1 / 3)
points = rng.random((count, 3)) * box
distance = cKDTree(points, boxsize=box).query(points, k=2)[0][:, 1]
# Statistical error is about 0.0015
assert abs(distance.mean() - neighbour_factor) < 0.008

# Thermal ionization on the insulating side, spin degeneracy two
n_dilute = 1e17 / per_cm3
n_band = 2 * valleys * (m_dos * kT / (2 * np.pi * hbar2_me))**1.5
mass_action = n_band / 2 * np.exp(-binding / kT)
n_free = (-mass_action + np.sqrt(mass_action**2
          + 4 * mass_action * n_dilute)) / 2


def charge_balance(mu):
    free = electron_density(mu, kT, m_dos, valleys, hbar2_me)
    ionized = n_dilute / (1 + 2 * np.exp((mu + binding) / kT))
    return free - ionized


mu_room = brentq(charge_balance, -0.5, 0.1)
n_full = electron_density(mu_room, kT, m_dos, valleys, hbar2_me)
assert abs(n_free / n_full - 1) < 0.005


def show(label, value, unit='', form='.3f'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show('Mott constant', mott, form='.2f')
show('given donor radius', radius, 'nm', '.1f')
show('0.26 / radius', mott / radius, 'nm^-1', '.5f')
show('critical density', n_c, 'nm^-3', '.4e')
show('critical density, converted', n_c * per_cm3, 'cm^-3', '.3e')
show('spacing n_c^(-1/3)', spacing, 'nm')
show('spacing / radius', spacing / radius)
for trial_radius in (1.6, 1.8):
    show(f'n_c for radius {trial_radius} nm',
         mott_density(trial_radius) * per_cm3, 'cm^-3', '.3e')
show('trial-state model n^(1/3) a, one valley', x_trial, form='.4f')
show('same constant from full numerical road', n_model**(1 / 3), form='.4f')
show('density from trial-state constant',
     (x_trial / radius)**3 * per_cm3, 'cm^-3', '.3e')
show('numerical binding threshold k_s a', s_threshold, form='.4f')
show('threshold model n^(1/3) a, one valley', x_threshold, form='.4f')
show('density from threshold constant',
     (x_threshold / radius)**3 * per_cm3, 'cm^-3', '.3e')
show('one-valley k_s a at Mott constant', s_at_mott, form='.4f')
show('relative permittivity, rough input', eps, form='.1f')
show('longitudinal mass, rough input', m_long, 'm_e', '.2f')
show('transverse mass, rough input', m_trans, 'm_e', '.2f')
show('number of valleys', valleys, form='d')
show('donor binding energy, rough input', binding, 'eV')
show('hydrogenic binding for given radius',
     coulomb / (2 * eps * radius), 'eV', '.4f')
show('ellipsoidal trial binding', -fit.fun, 'eV', '.4f')
show('transverse trial radius', a_perp, 'nm')
show('longitudinal trial radius', b_par, 'nm')
show('geometric mean trial radius', mean_radius, 'nm')
show('n_c from mean trial radius',
     mott_density(mean_radius) * per_cm3, 'cm^-3', '.3e')
show('equivalent isotropic mass', m_equiv, 'm_e')
show('tail length from rough binding energy', tail_length, 'nm')
show('n_c from tail length',
     mott_density(tail_length) * per_cm3, 'cm^-3', '.3e')
show('density-of-states mass per valley', m_dos, 'm_e')
show('six-valley k_s a at n_c', s_six)
show('six-valley density where k_s a = 1', n_six * per_cm3, 'cm^-3', '.3e')
show('n_c / six-valley model density', n_c / n_six, form='.1f')
show('six-valley k_s / (2 k_F) at n_c', k_s_six / (2 * k_fermi))
show('mean neighbour distance / n^(-1/3)', neighbour_factor, form='.4f')
show('random-sample value of this ratio', distance.mean(), form='.4f')
show('mean nearest-neighbour distance at n_c',
     neighbour_factor * spacing, 'nm')
show('temperature of use', temperature, 'K', '.0f')
show('thermal energy kT', kT, 'eV', '.5f')
show('zero-temperature Fermi energy at n_c', e_fermi, 'eV', '.5f')
show('Fermi energy / kT', e_fermi / kT)
show('dilute donor density', n_dilute * per_cm3, 'cm^-3', '.1e')
show('ionized fraction at dilute density, ground level only', n_free / n_dilute)
print('no test failed')
```

Output:

```
Mott constant: 0.26
given donor radius: 1.7 nm
0.26 / radius: 0.15294 nm^-1
critical density: 3.5774e-03 nm^-3
critical density, converted: 3.577e+18 cm^-3
spacing n_c^(-1/3): 6.538 nm
spacing / radius: 3.846
n_c for radius 1.6 nm: 4.291e+18 cm^-3
n_c for radius 1.8 nm: 3.014e+18 cm^-3
trial-state model n^(1/3) a, one valley: 0.2539
same constant from full numerical road: 0.2539
density from trial-state constant: 3.330e+18 cm^-3
numerical binding threshold k_s a: 1.1906
threshold model n^(1/3) a, one valley: 0.3599
density from threshold constant: 9.487e+18 cm^-3
one-valley k_s a at Mott constant: 1.0120
relative permittivity, rough input: 11.7
longitudinal mass, rough input: 0.92 m_e
transverse mass, rough input: 0.19 m_e
number of valleys: 6
donor binding energy, rough input: 0.045 eV
hydrogenic binding for given radius: 0.0362 eV
ellipsoidal trial binding: 0.0296 eV
transverse trial radius: 2.436 nm
longitudinal trial radius: 1.397 nm
geometric mean trial radius: 2.024 nm
n_c from mean trial radius: 2.121e+18 cm^-3
equivalent isotropic mass: 0.298 m_e
tail length from rough binding energy: 1.686 nm
n_c from tail length: 3.668e+18 cm^-3
density-of-states mass per valley: 0.321 m_e
six-valley k_s a at n_c: 1.728
six-valley density where k_s a = 1: 1.346e+17 cm^-3
n_c / six-valley model density: 26.6
six-valley k_s / (2 k_F) at n_c: 1.951
mean neighbour distance / n^(-1/3): 0.5540
random-sample value of this ratio: 0.5534
mean nearest-neighbour distance at n_c: 3.622 nm
temperature of use: 300 K
thermal energy kT: 0.02585 eV
zero-temperature Fermi energy at n_c: 0.00804 eV
Fermi energy / kT: 0.311
dilute donor density: 1.0e+17 cm^-3
ionized fraction at dilute density, ground level only: 0.962
no test failed
```
